# Phonon broadening of a photoionisation threshold

Dear colleague,

Here is a one-mode model line shape for the two optical cross sections of a deep defect, one for releasing electrons and one for releasing holes. In the limit of strong coupling to the lattice, each cross section is $1/h\nu$ times an electronic threshold function convolved with a Gaussian. The threshold is shifted up by the Franck–Condon energy, and the Gaussian has a temperature-dependent variance. Below I derive this from stated premises, extract the sub-threshold tail, and work out numbers for a model defect in GaAs.

## Premises and conventions

1. The defect has two charge states that differ by one electron. In the electron process the occupied defect sends its electron to the conduction band. In the hole process the empty defect takes an electron from the valence band and leaves a hole there.
2. One harmonic mode of angular frequency $\omega$ couples to the charge state. Its frequency is the same in both charge states, and only its equilibrium position changes.
3. The free carrier does not interact with the defect's mode. Its energy $\varepsilon\ge 0$ is counted from the band edge into the band, upward for electrons and downward for holes.
4. The electronic momentum matrix element does not depend on the mode's displacement (the Condon approximation, applied to the momentum operator).
5. Light acts to first order in the electric-dipole approximation. The local field equals the macroscopic field, and the refractive index $n_r$ is constant over the spectrum.
6. Before absorption the mode is in thermal equilibrium at temperature $T$, and the electronic states needed as final states are free.

I write $E_{th}$ for the energy between the two relaxed minima, with the carrier at the band edge. Since the frequencies are equal, the zero-point energies cancel in $E_{th}$. The band edges are those at the temperature of the measurement.

## Step 1: the cross section as a sum over transitions

Let the light have vector potential $\hat e A_0\cos(\mathbf q\cdot\mathbf r-\Omega t)$ with $\hbar\Omega=h\nu$. The coupling of an electron is $(e/m_e)\mathbf A\cdot\mathbf p$, and its absorbing part has amplitude $eA_0/2m_e$. The golden rule gives the rate

$$w=\frac{2\pi}{\hbar}\left(\frac{eA_0}{2m_e}\right)^2\sum_f|\langle f|\hat e\cdot\mathbf p|i\rangle|^2\,\delta(E_f-E_i-h\nu).$$

The electric field has amplitude $\Omega A_0$, so the intensity is $\tfrac12 n_r\epsilon_0c\,\Omega^2A_0^2$. Division by $\hbar\Omega$ gives the photon flux, and the rate divided by the flux is the cross section:

$$\sigma=\frac{K}{h\nu}\sum_f|\langle f|\hat e\cdot\mathbf p|i\rangle|^2\,\delta(E_f-E_i-h\nu),\qquad K=\frac{\pi e^2\hbar}{n_r\epsilon_0c\,m_e^2}.$$

The amplitude $A_0$ has cancelled, and one factor $1/h\nu$ remains.

By premise 4 each matrix element is an electronic factor times an overlap of vibrational states. Let $|m\rangle$ be the vibrational states before the transition, with thermal weights $P_m$, and $|\tilde n\rangle$ those after it. I collect the electronic part in

$$J(\varepsilon)=\sum_{\kappa}|\hat e\cdot\mathbf p_\kappa|^2\,\delta(\varepsilon-\varepsilon_\kappa),$$

where $\kappa$ runs over the band states. The thermally averaged cross section is then

$$\sigma(h\nu,T)=\frac{K}{h\nu}\int_0^\infty d\varepsilon\,J(\varepsilon)\,G_T(h\nu-E_{th}-\varepsilon),$$

$$G_T(x)=\sum_{m,n}P_m|\langle\tilde n|m\rangle|^2\,\delta\big(x-(n-m)\hbar\omega\big).$$

Here $x$ is the energy given to the mode, measured between the two ladders of levels. The task is now to find $G_T$.

## Step 2: the vibrational distribution

Let $a$ be the lowering operator of the initial oscillator, so that $H_i=\hbar\omega(a^\dagger a+\tfrac12)$. The shifted oscillator has lowering operator $b=a+\alpha$ with real $\alpha$, and I define $S=\alpha^2$. The final Hamiltonian is

$$H_f=E_{th}+\varepsilon+\hbar\omega\left(b^\dagger b+\tfrac12\right)=E_{th}+\varepsilon+S\hbar\omega+H_i+\alpha\hbar\omega(a+a^\dagger).$$

At the initial equilibrium position the last term has zero mean. The vertical transition to the band edge therefore costs

$$E_{opt}=E_{th}+d_{FC},\qquad d_{FC}=S\hbar\omega.$$

To get the whole distribution, form its generating function with a dimensionless angle $\theta$:

$$\varphi(\theta)=\sum_{m,n}P_m|\langle\tilde n|m\rangle|^2e^{i\theta(n-m)}=\left\langle e^{-i\theta a^\dagger a}\,e^{i\theta b^\dagger b}\right\rangle_T.$$

Define $D(\gamma)=\exp(\gamma a^\dagger-\gamma^*a)$. It shifts the lowering operator, $D^\dagger(\alpha)\,a\,D(\alpha)=a+\alpha=b$, and so

$$e^{i\theta b^\dagger b}=D^\dagger(\alpha)\,e^{i\theta a^\dagger a}D(\alpha).$$

Next, $e^{-i\theta a^\dagger a}\,a\,e^{i\theta a^\dagger a}=a\,e^{i\theta}$. This turns $D^\dagger(\alpha)=D(-\alpha)$ into $D(-\alpha e^{-i\theta})$, and the operator in the average becomes

$$D(-\alpha e^{-i\theta})\,D(\alpha)=e^{iS\sin\theta}\,D\big(\alpha(1-e^{-i\theta})\big).$$

The phase comes from the product rule $D(\beta)D(\alpha)=e^{(\beta\alpha^*-\beta^*\alpha)/2}D(\alpha+\beta)$.

For a thermal oscillator, Bloch's theorem states that $\langle e^L\rangle=e^{\langle L^2\rangle/2}$ for any $L$ linear in $a$ and $a^\dagger$. With $L=\gamma a^\dagger-\gamma^*a$ one has $\langle L^2\rangle=-|\gamma|^2(2\bar n+1)$, where $\bar n=1/(e^{\hbar\omega/k_BT}-1)$. Here $|\gamma|^2=2S(1-\cos\theta)$, so

$$\varphi(\theta)=\exp\left[iS\sin\theta-S\eta\,(1-\cos\theta)\right],\qquad \eta=2\bar n+1=\coth\frac{\hbar\omega}{2k_BT}.$$

The first two derivatives at $\theta=0$ give the mean $S$ and the variance $S\eta$ of the number $n-m$. In energy units,

$$\langle x\rangle=d_{FC},\qquad V=S\eta(\hbar\omega)^2=d_{FC}\,\hbar\omega\coth\frac{\hbar\omega}{2k_BT}.$$

These two moments hold for every $S$. The Gaussian shape needs the next step.

The same function also gives the individual line weights, which the numerical example will use. Written with exponentials,

$$\varphi=e^{-S\eta}\exp\left[S(\bar n+1)e^{i\theta}\right]\exp\left[S\bar n\,e^{-i\theta}\right].$$

Expanding both exponentials and collecting the coefficient of $e^{ik\theta}$ gives the series of a modified Bessel function:

$$W_k=e^{-S\eta}\,e^{k\hbar\omega/2k_BT}\,I_{|k|}\!\left(2S\sqrt{\bar n(\bar n+1)}\right).$$

This is the probability that the mode changes by $k=n-m$ quanta.

## Step 3: strong coupling makes the distribution Gaussian

Measure the vibrational energy from its mean in units of its width, $z=(x-d_{FC})/\sqrt V$. The generating function of $z$ is $\langle e^{iuz}\rangle$. Setting $\theta=u/\sqrt{S\eta}$ in $\varphi$ and removing the mean gives

$$\ln\langle e^{iuz}\rangle=iS(\sin\theta-\theta)-S\eta(1-\cos\theta).$$

For the first term, $|\sin\theta-\theta|\le|\theta|^3/6$, so its size is at most $|u|^3/(6\sqrt S\,\eta^{3/2})$. For the second, $|1-\cos\theta-\theta^2/2|\le\theta^4/24$, so it differs from $-u^2/2$ by at most $u^4/(24S\eta)$. Because $\eta\ge1$, both bounds vanish as $S\to\infty$ at any temperature, and

$$\langle e^{iuz}\rangle\to e^{-u^2/2}.$$

By Lévy's continuity theorem the distribution of $z$ tends to the standard normal distribution.

The cross section needs this limit inside the convolution. I take a power-law threshold,

$$J(\varepsilon)=J_0\,\varepsilon^p\quad(\varepsilon>0),\qquad 0<p<2.$$

A parabolic band has a density of states proportional to $\sqrt\varepsilon$. If the momentum element tends to a nonzero constant at the edge, then $p=1/2$. If it vanishes in proportion to the wavevector, its square adds one power of $\varepsilon$ and $p=3/2$.

Let $\Delta=E_{opt}-h\nu$ be the distance below the optical threshold, and $y=\Delta/\sqrt V$. Energy conservation gives $\varepsilon=h\nu-E_{th}-x=-\sqrt V\,(y+z)$, so

$$\sigma=\frac{KJ_0}{h\nu}V^{p/2}\left\langle(-y-z)_+^p\right\rangle,$$

where the subscript $+$ sets negative arguments to zero. The averaged function is continuous and grows more slowly than $z^2$, while $\langle z^2\rangle=1$ for every $S$. Under these conditions its average converges to the Gaussian average at fixed $y$. Substituting $s=-y-z$ gives

$$\sigma\simeq\frac{KJ_0}{h\nu}V^{p/2}M_p(y),\qquad M_p(y)=\frac1{\sqrt{2\pi}}\int_0^\infty ds\,s^p\,e^{-(s+y)^2/2}.$$

Back in energy variables, with $\varepsilon=\sqrt V\,s$, this is the result:

$$\boxed{\;\sigma(h\nu,T)\simeq\frac{K}{h\nu}\int_0^\infty d\varepsilon\,J(\varepsilon)\,\frac{\exp\left[-(h\nu-E_{opt}-\varepsilon)^2/2V\right]}{\sqrt{2\pi V}}\;}$$

with $V=d_{FC}\hbar\omega\coth(\hbar\omega/2k_BT)$. The electronic onset sits at $E_{opt}$, and the Gaussian spreads it to both sides. At $h\nu=E_{opt}$ the integral is a gamma function, which gives a convenient reference point:

$$M_p(0)=\frac{2^{(p-1)/2}}{\sqrt{2\pi}}\,\Gamma\!\left(\frac{p+1}{2}\right).$$

## Step 4: the sub-threshold tail

For $\Delta>0$, expand the square in $M_p(y)$ and rescale the variable by $s=v/y$:

$$M_p(y)=\frac{e^{-y^2/2}}{\sqrt{2\pi}\,y^{p+1}}\int_0^\infty dv\,v^p\,e^{-v}\,e^{-v^2/2y^2}.$$

Since $1-v^2/2y^2\le e^{-v^2/2y^2}\le1$, the remaining integral lies between

$$\Gamma(p+1)\left[1-\frac{(p+1)(p+2)}{2y^2}\right]\quad\text{and}\quad\Gamma(p+1).$$

It therefore tends to $\Gamma(p+1)$ as $y$ grows, and the tail of the Gaussian formula is

$$\sigma\simeq\frac{KJ_0\,\Gamma(p+1)}{\sqrt{2\pi}\;h\nu}\;\frac{V^{p+1/2}}{\Delta^{p+1}}\;\exp\left[-\frac{(E_{opt}-h\nu)^2}{2V}\right].$$

The order of limits matters here: first $S\to\infty$ at fixed $y$, then large $y$. The exponential comes with an algebraic factor set by the electronic threshold. If you plot $\ln(\sigma\,h\nu\,\Delta^{p+1})$ against $\Delta^2$, this tail is a straight line of slope $-1/2V$.

The temperature enters through $V$. For $k_BT\ll\hbar\omega$ the variance tends to $d_{FC}\hbar\omega$, which is the zero-point contribution. For $k_BT\gg\hbar\omega$ it tends to $2d_{FC}k_BT$, and the exponential becomes

$$\exp\left[-\frac{(E_{opt}-h\nu)^2}{4d_{FC}k_BT}\right].$$

The numerator over $4d_{FC}$ is an elastic energy. With $a+a^\dagger=\sqrt2\,Q$, the vertical energy to the band edge is $E_{opt}+\sqrt2\,\alpha\hbar\omega Q$. It matches $h\nu$ at $|Q|=\Delta/(\sqrt{2S}\,\hbar\omega)$, and reaching that displacement costs $\tfrac12\hbar\omega Q^2=\Delta^2/4d_{FC}$. The tail at high temperature is thus the Boltzmann weight of a lattice already deformed enough for the photon to suffice.

## Step 5: electrons and holes together

The hole process starts from the other charge state, so the shift $\alpha$ changes sign. The function $\varphi$ contains $\alpha$ through $S=\alpha^2$, and therefore $d_{FC}$ and $V$ are the same for both processes.

Releasing first an electron and then a hole returns the defect to its initial charge state and leaves one separated electron–hole pair. The relaxed energies hence add up to the gap, $E_{th,n}+E_{th,p}=E_g$, and the optical ones obey

$$E_{opt,n}+E_{opt,p}=E_g+2d_{FC}.$$

Within these premises, the two fitted optical thresholds and the gap at the same temperature determine $d_{FC}$. Widths measured at several temperatures then serve as a test, because the same $d_{FC}$ must reproduce them all with one value of $\hbar\omega$.

## Numerical illustration: a model defect in GaAs at room temperature

Take $T=$ 300 K, where the compiled gap of GaAs is 1.42 eV (listed by Wing, 2021). The defect is a model, and its parameters are assumed: $E_{th,n}=$ 0.75 eV, $\hbar\omega=$ 20 meV, $S=$ 6, and $p=1/2$ for both bands. The results below belong to this model.

The Franck–Condon energy is $d_{FC}=$ 120 meV. The thermal factor is $\eta=$ 2.71, and the standard deviation of the Gaussian is $\sqrt V=$ 80.7 meV.

Let the photon energy be $h\nu=$ 0.70 eV, which lies below both optical thresholds. The unknown constants $K$ and $J_0$ cancel in the ratio to the cross section of the same process at its own optical threshold:

$$r=\frac{\sigma(h\nu)}{\sigma(E_{opt})}=\frac{E_{opt}}{h\nu}\,\frac{M_{1/2}(y)}{M_{1/2}(0)}.$$

For comparison I also evaluate $r$ without the Gaussian limit, replacing the average by the sum $\sum_kW_k(h\nu-E_{th}-k\hbar\omega)_+^{1/2}$ at both photon energies.

| Quantity | Electron process | Hole process |
|---|---|---|
| $E_{th}$ (eV) | 0.75 | 0.670 |
| $E_{opt}$ (eV) | 0.870 | 0.790 |
| $y=\Delta/\sqrt V$ | 2.11 | 1.12 |
| $r$, Gaussian formula | 0.0286 | 0.233 |
| $r$, sum over phonon lines | 0.0260 | 0.234 |

The Gaussian formula and the line sum agree to within a fifth in both columns. For electrons, the leading tail expression of Step 4 gives $r=$ 0.0380, above the full Gaussian value as its upper bound requires.

The photon energy is below even the relaxed threshold $E_{th,n}$, so every electron released at this energy draws the missing part from the lattice. At the same photon energy the hole process is nearer to its optical threshold, and its ratio $r$ is larger.